# Volatile organic overshoot and displacement on a freshly cleaned wafer: a program that tests the result

```python
# Result under test: two organics compete for the same surface sites,
#   d(theta_i)/dt = a_i*(1 - theta_1 - theta_2) - d_i*theta_i,  clean at t=0.
# Species 1 (volatile) overshoots its final coverage if and only if d_1 > d_2;
# species 2 (heavy) dominates at the end if and only if a_2/d_2 > a_1/d_1.
# a_i: adsorption rate per empty site (1/s); d_i: desorption rate (1/s);
# theta_i: fraction of sites held by species i; K_i = a_i/d_i.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

HOUR, DAY = 3600.0, 86400.0
K_EV = const.k / const.e


def relaxation_matrix(a1, d1, a2, d2):
    return np.array([[a1 + d1, a1], [a2, a2 + d2]])


def decay_rates(a1, d1, a2, d2):
    """Fast and slow decay rates, free of cancellation."""
    gap = np.sqrt((a1 + d1 - a2 - d2)**2 + 4*a1*a2)
    fast = 0.5*(a1 + d1 + a2 + d2 + gap)
    return fast, (a1*d2 + a2*d1 + d1*d2)/fast


def coverages(t, a1, d1, a2, d2):
    """Closed-form coverages of both species."""
    fast, slow = decay_rates(a1, d1, a2, d2)
    rise_fast = -np.expm1(-fast*t)/fast
    rise_slow = -np.expm1(-slow*t)/slow
    one = a1*((fast - d2)*rise_fast - (slow - d2)*rise_slow)/(fast - slow)
    two = a2*((fast - d1)*rise_fast - (slow - d1)*rise_slow)/(fast - slow)
    return one, two


def peak(a1, d1, a2, d2):
    """Closed-form time and height of the volatile's maximum (d1 > d2)."""
    fast, slow = decay_rates(a1, d1, a2, d2)
    time = np.log((fast - d2)**2/(a2*(d1 - d2)))/(fast - slow)
    det = a1*d2 + a2*d1 + d1*d2
    return time, a1*d2/det + a1/det*(slow - d2)*np.exp(-slow*time)


# ---- Random rate sets: overshoot criterion and peak, by matrix exponentials
rng = np.random.default_rng(7)
n_sets, n_overshoot, n_slow_adsorber = 0, 0, 0
while n_sets < 150:
    a1, d1, a2, d2 = 10**rng.uniform(-1, 1, 4)
    if abs(np.log(d1/d2)) < 0.2:
        continue
    n_sets += 1
    matrix = relaxation_matrix(a1, d1, a2, d2)
    source = np.array([a1, a2])
    eig = np.sort(np.linalg.eigvals(matrix).real)
    # A positive factor exp(eig[0]*t) keeps the sign of the slopes readable.
    shifted = eig[0]*np.eye(2) - matrix
    times = np.geomspace(0.01, 40, 25)/(eig[1] - eig[0])
    slopes = np.array([expm(shifted*t) @ source for t in times])/source
    falls = (slopes < -1e-9).any(axis=0)
    assert falls[0] == (d1 > d2) and falls[1] == (d2 > d1)
    assert np.isclose(np.prod(eig - d2), a2*(d1 - d2), rtol=1e-8, atol=1e-11)
    if d1 > d2:
        n_overshoot += 1
        n_slow_adsorber += int(a1 < a2)
        t_top, height = peak(a1, d1, a2, d2)
        slope_top = (expm(shifted*t_top) @ source)[0]/a1
        direct = np.linalg.solve(matrix, source - expm(-matrix*t_top) @ source)
        assert abs(slope_top) < 1e-9
        assert abs(direct[0] - height) < 1e-10
assert n_slow_adsorber > 10

# ---- Worked example: assumed values; sticking far below the usual near 1,
# and a volatile bound more strongly than a typical light solvent
TEMP = 296.0                      # K
SITES = 1e13                      # adsorption sites per cm2
ATTEMPT = 1e13                    # desorption prefactor, 1/s
molar = np.array([100.0, 390.0])  # g/mol
conc = np.array([100.0, 1.0])     # microgram per m3 of air
stick = np.array([1e-6, 5e-6])    # sticking probability on an empty site
bind = np.array([0.97, 1.20])     # desorption energy, eV
diffus = np.array([0.08, 0.04])   # diffusion coefficient in air, cm2/s
FILM = 0.5                        # thickness of still air film, cm
kT = K_EV*TEMP

density = conc*1e-6/molar*const.N_A                       # 1/m3
speed = np.sqrt(8*const.k*TEMP/(np.pi*molar*1e-3/const.N_A))  # m/s
ads = stick*density*speed/4/(SITES*1e4)                   # 1/s


def desorption(energy, temperature):
    return ATTEMPT*np.exp(-energy/(K_EV*temperature))


des = desorption(bind, TEMP)
rates = (ads[0], des[0], ads[1], des[1])
K1, K2 = ads/des
fast, slow = decay_rates(*rates)
t_peak, top = peak(*rates)
final = np.linalg.solve(relaxation_matrix(*rates), ads)
assert np.allclose(final, np.array([K1, K2])/(1 + K1 + K2), rtol=1e-9)
t_cross = brentq(lambda t: np.subtract(*coverages(t, *rates)),
                 t_peak, 100*DAY)


def integrate(rate_set, film=(0.0, 0.0), footprint=1, exchange=0.0,
              repulsion=0.0):
    """Direct integration, with optional effects beyond the simple model.
    film: surface uptake speed over film transport speed, per species;
    footprint: sites covered by one heavy molecule;
    exchange: chance that an arriving heavy molecule directly replaces a
    volatile one, relative to its sticking on an empty site; the reverse
    replacement is included at the rate set by detailed balance;
    repulsion: loss of binding energy at full coverage, eV; the loss is
    linear in the total coverage."""
    a1, d1, a2, d2 = rate_set

    def rhs(t, y):
        light, heavy = y
        free = 1 - light - heavy
        boost = np.exp(repulsion*(light + heavy)/kT)
        r1 = (a1*free - d1*boost*light)/(1 + film[0]*free)
        room = free**footprint
        r2 = (footprint*a2*room - d2*boost*heavy)/(1 + film[1]*room)
        swap = exchange*(a2*light - a1/d1*d2*heavy)
        return [r1 - swap, r2 + swap]

    def top_event(t, y):
        return rhs(t, y)[0]

    def cross_event(t, y):
        return y[0] - y[1]

    top_event.direction = -1
    cross_event.direction = -1
    sol = solve_ivp(rhs, (0, 400*DAY), [0.0, 0.0], method="Radau",
                    rtol=1e-8, atol=1e-11, first_step=1.0,
                    events=[top_event, cross_event])
    assert sol.success and len(sol.t_events[0]) > 0
    crossing = sol.t_events[1][0] if len(sol.t_events[1]) else np.nan
    return (sol.y_events[0][0][0], sol.t_events[0][0], crossing, sol.y[0, -1])


plain = integrate(rates)
assert abs(plain[0] - top) < 1e-6
assert abs(plain[1]/t_peak - 1) < 1e-3   # flat maximum: time less sharp
assert abs(plain[2]/t_cross - 1) < 1e-4
assert abs(plain[3] - final[0]) < 1e-5


# ---- Single sites followed as random three-state chains
def simulate_sites(t_end, count):
    leave = np.array([ads.sum(), des[0], des[1]])
    state = np.zeros(count, dtype=int)
    clock = np.zeros(count)
    active = np.arange(count)
    while active.size:
        clock[active] += rng.exponential(size=active.size)/leave[state[active]]
        active = active[clock[active] < t_end]
        volatile = rng.random(active.size) < ads[0]/ads.sum()
        arrival = np.where(volatile, 1, 2)
        state[active] = np.where(state[active] == 0, arrival, 0)
    return np.array([(state == 1).mean(), (state == 2).mean()])


N_CHAINS = 40000
sampled = simulate_sites(t_cross, N_CHAINS)
expected = np.array(coverages(t_cross, *rates))
assert np.all(abs(sampled - expected) < 4.5*np.sqrt(0.25/N_CHAINS))

# ---- Slow-displacement limit
slow_est = des[1] + ads[1]/(1 + K1)
t_peak_est = np.log((ads[0] + des[0])**2/(ads[1]*des[0]))/(ads[0] + des[0])
theta_cross = K1/(1 + 2*K1)
t_cross_est = np.log(final[1]/(final[1] - theta_cross))/slow_est
ratio, ratio_limit = top/final[0], (1 + K1 + K2)/(1 + K1)
assert abs(slow_est/slow - 1) < 0.02
assert abs(t_peak_est/t_peak - 1) < 0.03
assert abs(t_cross_est/t_cross - 1) < 0.03
assert top < K1/(1 + K1) and 0.95 < ratio/ratio_limit < 1
errors = []
for scale in (1.0, 0.1):
    m = relaxation_matrix(ads[0], des[0], scale*ads[1], scale*des[1])
    exact_slow = np.linalg.eigvals(m).real.min()
    errors.append(abs(scale*slow_est/exact_slow - 1))
assert 8 < errors[0]/errors[1] < 12      # error is first order in the scale

# ---- Binding difference at which both species end equal
gap_needed = kT*np.log(ads[0]/ads[1])
d_equal = desorption(bind[0] + gap_needed, TEMP)
equal = np.linalg.solve(relaxation_matrix(ads[0], des[0], ads[1], d_equal), ads)
assert abs(equal[0]/equal[1] - 1) < 1e-8

# ---- Adsorption rates exchanged: a slow volatile still overshoots
swapped = integrate((ads[1], des[0], ads[0], des[1]))
assert swapped[0] > 2*swapped[3]


# ---- Effects left out, sized for the same numbers
def site_spread(sigma, nodes):
    """Average over a Gaussian spread of site energies common to both."""
    x, w = np.polynomial.hermite_e.hermegauss(nodes)
    w = w/w.sum()
    t = np.geomspace(100, 1e8, 20000)
    light, heavy, end = np.zeros_like(t), np.zeros_like(t), 0.0
    for shift, weight in zip(sigma*x, w):
        d = desorption(bind + shift, TEMP)
        one, two = coverages(t, ads[0], d[0], ads[1], d[1])
        light += weight*one
        heavy += weight*two
        k = ads/d
        end += weight*k[0]/(1 + k.sum())
    i = np.argmax(light)
    j = i + np.argmax(light[i:] < heavy[i:])
    return light[i], t[i], t[j], end


film_ratio = stick*speed/4/(diffus*1e-4/(FILM*1e-2))
warm = desorption(bind, TEMP + 2)
SPREAD = 0.05
spread_row = site_spread(SPREAD, 41)
assert np.allclose(spread_row, site_spread(SPREAD, 61), rtol=5e-3)
variants = [
    ("simple model", plain),
    ("air film", integrate(rates, film=film_ratio)),
    ("heavy covers 2 sites", integrate(rates, footprint=2)),
    ("direct exchange 0.1", integrate(rates, exchange=0.1)),
    ("repulsion 0.02 eV", integrate(rates, repulsion=0.02)),
    ("2 K warmer", integrate((ads[0], warm[0], ads[1], warm[1]))),
    (f"site spread {SPREAD} eV", spread_row),
]

# ---- Output
print(f"random rate sets {n_sets}, with volatile overshoot {n_overshoot}, "
      f"of these with a1<a2: {n_slow_adsorber}")
print(f"temperature {TEMP:.0f} K, kT {kT:.5f} eV, sites {SITES:.1e} /cm2, "
      f"prefactor {ATTEMPT:.0e} /s")
for i, name in enumerate(("volatile", "heavy")):
    print(f"{name}: M {molar[i]:.0f} g/mol, air {conc[i]:.0f} ug/m3, "
          f"sticking {stick[i]:.0e}, E {bind[i]:.2f} eV")
    print(f"  density {density[i]*1e-6:.3e} /cm3, speed {speed[i]:.1f} m/s")
    print(f"  a {ads[i]:.4e} /s, d {des[i]:.4e} /s, K {ads[i]/des[i]:.4f}")
print(f"a1/a2 {ads[0]/ads[1]:.1f}, density ratio {density[0]/density[1]:.1f}")
print(f"energy gap needed for heavy to dominate {gap_needed:.4f} eV, "
      f"present {bind[1]-bind[0]:.2f} eV")
print(f"fast rate {fast:.4e} /s, time {1/fast/HOUR:.4f} h")
print(f"slow rate {slow:.4e} /s, time {1/slow/DAY:.3f} days")
print(f"slow rate, limit formula {slow_est:.4e} /s")
print(f"its relative error {errors[0]:.2e}; heavy rates /10: {errors[1]:.2e}")
print(f"heavy alone: filling time {1/(ads[1]+des[1])/DAY:.3f} days")
print(f"peak time {t_peak/HOUR:.4f} h, limit formula {t_peak_est/HOUR:.4f} h")
print(f"peak volatile coverage {top:.5f}, ceiling K1/(1+K1) {K1/(1+K1):.5f}")
print(f"final coverages: volatile {final[0]:.5f}, heavy {final[1]:.5f}")
print(f"overshoot ratio {ratio:.2f}, limit formula {ratio_limit:.2f}")
print(f"crossing time {t_cross/DAY:.4f} days, "
      f"limit formula {t_cross_est/DAY:.4f} days")
print(f"at crossing: each {expected[0]:.4f}; {N_CHAINS} random sites: "
      f"{sampled[0]:.4f}, {sampled[1]:.4f}")
print("time (h), volatile, heavy coverage, volatile, heavy mass (ng/cm2)")
for t in (0.5*HOUR, t_peak, DAY, 5*DAY, 30*DAY, 100*DAY):
    c = np.array(coverages(t, *rates))
    mass = c*SITES*molar/const.N_A*1e9
    print(f"  {t/HOUR:8.2f} {c[0]:.4f} {c[1]:.4f} {mass[0]:.3f} {mass[1]:.3f}")
print(f"a1 and a2 exchanged: volatile peak {swapped[0]:.3e} at "
      f"{swapped[1]/HOUR:.3f} h, final {swapped[3]:.3e}")
print(f"air film {FILM*10:.0f} mm, D {diffus[0]:.2f} and {diffus[1]:.2f} cm2/s, "
      f"settling time {FILM**2/diffus[1]:.1f} s")
print(f"uptake/transport speed ratio: {film_ratio[0]:.4f}, {film_ratio[1]:.4f}")
print("model: volatile peak, peak time (h), crossing (days), final volatile")
for name, row in variants:
    print(f"  {name}: {row[0]:.4f}, {row[1]/HOUR:.3f}, "
          f"{row[2]/DAY:.3f}, {row[3]:.4f}")
print("finished without a failed check")
```

Output:

```
random rate sets 150, with volatile overshoot 74, of these with a1<a2: 33
temperature 296 K, kT 0.02551 eV, sites 1.0e+13 /cm2, prefactor 1e+13 /s
volatile: M 100 g/mol, air 100 ug/m3, sticking 1e-06, E 0.97 eV
  density 6.022e+11 /cm3, speed 250.3 m/s
  a 3.7690e-04 /s, d 3.0515e-04 /s, K 1.2351
heavy: M 390 g/mol, air 1 ug/m3, sticking 5e-06, E 1.20 eV
  density 1.544e+09 /cm3, speed 126.8 m/s
  a 2.4468e-06 /s, d 3.7023e-08 /s, K 66.0892
a1/a2 154.0, density ratio 390.0
energy gap needed for heavy to dominate 0.1285 eV, present 0.23 eV
fast rate 6.8340e-04 /s, time 0.4065 h
slow rate 1.1295e-06 /s, time 10.247 days
slow rate, limit formula 1.1317e-06 /s
its relative error 1.99e-03; heavy rates /10: 1.98e-04
heavy alone: filling time 4.660 days
peak time 2.6214 h, limit formula 2.6206 h
peak volatile coverage 0.54585, ceiling K1/(1+K1) 0.55260
final coverages: volatile 0.01808, heavy 0.96729
overshoot ratio 30.19, limit formula 30.57
crossing time 4.6864 days, limit formula 4.6921 days
at crossing: each 0.3563; 40000 random sites: 0.3547, 0.3606
time (h), volatile, heavy coverage, volatile, heavy mass (ng/cm2)
      0.50 0.3899 0.0034 0.647 0.022
      2.62 0.5458 0.0122 0.906 0.079
     24.00 0.5027 0.0917 0.835 0.594
    120.00 0.3461 0.3747 0.575 2.427
    720.00 0.0467 0.9156 0.078 5.930
   2400.00 0.0181 0.9672 0.030 6.264
a1 and a2 exchanged: volatile peak 2.638e-03 at 0.817 h, final 7.876e-07
air film 5 mm, D 0.08 and 0.04 cm2/s, settling time 6.2 s
uptake/transport speed ratio: 0.0391, 0.1981
model: volatile peak, peak time (h), crossing (days), final volatile
  simple model: 0.5458, 2.621, 4.686, 0.0181
  air film: 0.5463, 2.704, 5.024, 0.0181
  heavy covers 2 sites: 0.5450, 2.668, 6.594, 0.0975
  direct exchange 0.1: 0.5452, 2.574, 4.170, 0.0181
  repulsion 0.02 eV: 0.4567, 1.889, 3.114, 0.0178
  2 K warmer: 0.4832, 2.317, 3.716, 0.0191
  site spread 0.05 eV: 0.5249, 3.877, 6.094, 0.0173
finished without a failed check
```
